# Why tunnel-junction conductance, not resistance, is linear in the cosine: a program that tests the result

```python
"""Magnetic tunnel junction: is G or R linear in cos(theta)?

Result under test: for weak, spin-conserving tunnelling
    G(theta) = Gbar (1 + p cos(theta)),   R = 1/G,
so R is not linear in cos(theta).  With m = (R_AP - R_P)/R_P,
    p = m/(2+m),   q = (sqrt(1+m)-1)/(sqrt(1+m)+1),
q is the largest deviation of R from a straight line in cos(theta), in
units of R_AP-R_P, and -q is the ratio of second to first harmonic of R.

Symbols: theta angle between magnetizations; depth = (majority, minority)
band depth below the Fermi level; PHI barrier height above it; D thickness;
MU barrier mass / electron mass; u = transverse wave number squared.
Units inside: eV, nm.  The independent road is a lattice Green function of
the two-component Schroedinger equation with noncollinear magnets.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

H = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
G0 = sc.e**2 / sc.h                              # conductance per spin channel, S
MU, PHI, D = 0.4, 1.0, 1.2
DEPTH = np.array([2.0, 0.1])
WEAK = np.array([2.0, 0.5])
DIAMETER, BIAS, TEMP, R_SERIES = 100.0, 0.05, 300.0, 100.0


def rotation(theta):
    c, s = np.cos(theta / 2), np.sin(theta / 2)
    return np.array([[c, -s], [s, c]])


def lattice_T(E, u, theta, left, right, d=D, profile=None, n=200):
    """Total transmission from a finite-volume lattice with n barrier cells."""
    a = d / n
    t_m, t_b = H / a**2, H / (MU * a**2)
    x = a * np.arange(n + 1)
    vb = (np.full(n + 1, PHI) if profile is None else profile(x)) + H * u / MU
    rot = rotation(theta)

    def lead(depth, v_edge):
        pot = -depth + H * u
        z = (E - pot) / (2 * t_m)
        phase = (1 - z) + 1j * np.sqrt(z * (2 - z) + 0j)
        onsite = t_m + t_b + (pot + v_edge) / 2 - t_m * phase
        return onsite, 2 * t_m * phase.imag

    on_l, gam_l = lead(left, vb[0])
    on_r, gam_r = lead(right, vb[-1])
    mat_r = rot @ np.diag(on_r) @ rot.T
    gam_r = rot @ np.diag(gam_r) @ rot.T
    size = 2 * (n + 1)
    band = np.zeros((5, size), complex)
    band[2] = E - np.repeat(2 * t_b + vb, 2)
    band[2, :2] = E - on_l
    band[2, -2:] = E - np.diag(mat_r)
    band[0, 2:] = t_b
    band[4, :-2] = t_b
    band[1, -1] = -mat_r[0, 1]
    band[3, -2] = -mat_r[1, 0]
    rhs = np.zeros((size, 2), complex)
    rhs[-2, 0] = rhs[-1, 1] = 1
    g = solve_banded((2, 2), band, rhs)[:2]
    return np.trace(np.diag(gam_l) @ g @ gam_r @ g.conj().T).real


def barrier_numbers(E, u, d, profile):
    """B, eta_L, eta_R by integrating the scalar barrier equation from d to 0."""
    def rhs(x, y):
        kappa2 = MU * (profile(x) - E) / H + u
        return [MU * y[1], kappa2 * y[0] / MU]
    ends = [solve_ivp(rhs, (d, 0), y0, rtol=1e-10, atol=1e-12).y[:, -1]
            for y0 in ([1.0, 0.0], [0.0, 1.0])]
    A, (B, Dd) = ends[0][0], ends[1]
    return B, -Dd / B, -A / B


def spin_weights(E, u, depth, eta):
    """k/(k^2+eta^2) for each spin, zero if the channel is closed."""
    out = []
    for w in depth:
        k2 = (E + w) / H - u
        k = np.sqrt(np.maximum(k2, 0))
        out.append(k / (k**2 + eta**2))
    return out


def trace_T(B, fl, fr, theta):
    same = fl[0] * fr[0] + fl[1] * fr[1]
    cross = fl[0] * fr[1] + fl[1] * fr[0]
    return 4 / B**2 * (same * np.cos(theta / 2)**2 + cross * np.sin(theta / 2)**2)


def matched_T(E, u, theta, left, right, B, eta_l, eta_r):
    """Transmission from the matching matrix, all reflections kept."""
    kl = np.sqrt((E + left) / H - u + 0j)
    kr = np.sqrt((E + right) / H - u + 0j)
    rot, one = rotation(theta), np.eye(2)
    KL, KR = np.diag(kl), rot @ np.diag(kr) @ rot.T
    flux = rot @ np.diag(kr.real) @ rot.T
    bracket = -B * (KL + 1j * eta_l * one) @ (KR + 1j * eta_r * one) - one / B
    tau = np.linalg.solve(bracket, 2j * KL)
    return sum((tau[:, s].conj() @ flux @ tau[:, s]).real / kl[s].real
               for s in range(2) if kl[s].real > 0)


def transverse_nodes(E, left, right, n=20):
    """Nodes in u and weights of du/(4 pi), split where channels close."""
    top = (E + min(left[0], right[0])) / H
    edges = {0.0, top}
    for w in list(left) + list(right):
        v = (E + w) / H
        if 0 < v < top:
            edges.add(v)
    edges = sorted(edges)
    x, w = np.polynomial.legendre.leggauss(n)
    x, w = (x + 1) / 2, w / 2
    us, ws = [], []
    for a, b in zip(edges[:-1], edges[1:]):
        us.append(a + (b - a) * np.sin(np.pi * x / 2)**2)
        ws.append(w * (b - a) * np.pi / 2 * np.sin(np.pi * x))
    return np.concatenate(us), np.concatenate(ws) / (4 * np.pi)


def trace_G(E, theta, depth=DEPTH, d=D, n=20):
    """Channel sum per nm^2 from the trace formula, rectangular barrier."""
    u, w = transverse_nodes(E, depth, depth, n)
    kappa = np.sqrt(MU * (PHI - E) / H + u)
    B = np.sinh(kappa * d) * MU / kappa
    f = spin_weights(E, u, depth, kappa / MU / np.tanh(kappa * d))
    return np.sum(w * trace_T(B, f, f, theta))


def lattice_G(E, theta, left, right, profile=None):
    u, w = transverse_nodes(E, left, right, 16)
    return sum(wi * lattice_T(E, ui, theta, left, right, profile=profile)
               for ui, wi in zip(u, w))


# Tilted barrier above the electron energy, unlike magnets, open and closed minority channels
tilted = lambda x: 0.8 + 0.5 * x / D
OTHER = np.array([2.5, 0.4])
worst_match = worst_trace = 0.0
for u in (0.0, 5.0):
    B, el, er = barrier_numbers(0.0, u, D, tilted)
    fl, fr = spin_weights(0, u, DEPTH, el), spin_weights(0, u, OTHER, er)
    mean = trace_T(B, fl, fr, np.pi / 2)
    small = 1 / (B**2 * el * er)
    for th in np.radians([0, 50, 90, 130, 180]):
        lat = lattice_T(0, u, th, DEPTH, OTHER, profile=tilted, n=400)
        full = matched_T(0, u, th, DEPTH, OTHER, B, el, er)
        dev = abs(full - trace_T(B, fl, fr, th)) / mean
        worst_match = max(worst_match, abs(lat - full) / mean)
        worst_trace = max(worst_trace, dev / small)
assert worst_match < 1e-3            # lattice error of order (k a)^2
assert worst_trace < 4 * 1.02        # first-order bound, 2% for higher orders

# One channel at normal incidence: polarization formula against the lattice
k_up, k_dn = np.sqrt(DEPTH / H)
kappa0 = np.sqrt(MU * PHI / H)
eta0 = kappa0 / MU
s0 = 1 / np.cosh(kappa0 * D)**2
P = (k_up - k_dn) / (k_up + k_dn) * (eta0**2 - k_up * k_dn) / (eta0**2 + k_up * k_dn)
t_p, t_ap = [lattice_T(0, 0, th, DEPTH, DEPTH, n=400) for th in (0, np.pi)]
p_normal = (t_p - t_ap) / (t_p + t_ap)
assert abs(p_normal - P**2) < 4 * s0
mesh_shift = abs(lattice_T(0, 0, 0, DEPTH, DEPTH, n=200) / t_p - 1)
assert mesh_shift < 1e-3


# The cos(2 theta) part of G, relative to G itself, dies out as exp(-2 kappa d)
def curvature(d):
    a, b, c = [lattice_T(0, 0, th, DEPTH, DEPTH, d=d) for th in (0, np.pi / 2, np.pi)]
    return (a + c - 2 * b) / b


curv_thin, curv_thick = curvature(1.2), curvature(1.5)
decay_seen, decay_law = curv_thick / curv_thin, np.exp(-2 * kappa0 * 0.3)
assert abs(decay_seen / decay_law - 1) < 0.05

# Full junction: lattice conductance at 13 angles
deg = np.arange(0, 181, 15)
th = np.radians(deg)
G = np.array([lattice_G(0, t, DEPTH, DEPTH) for t in th])
G_formula = np.array([trace_G(0, t) for t in th])
assert np.max(abs(G - G_formula)) / G.mean() < 4 * s0 + 1e-3
quad_shift = abs(trace_G(0, 0, n=60) / trace_G(0, 0) - 1)
assert quad_shift < 1e-4
line_G = (G[0] + G[-1]) / 2 + (G[0] - G[-1]) / 2 * np.cos(th)
nonlin_G = np.max(abs(G - line_G)) / G.mean()
assert nonlin_G < 4 * s0

area = np.pi * DIAMETER**2 / 4
R = 1 / (G0 * G * area)
RP, RAP = R[0], R[-1]
m = RAP / RP - 1
p = m / (2 + m)
q = (np.sqrt(1 + m) - 1) / (np.sqrt(1 + m) + 1)
line_R = (RP + RAP) / 2 - (RAP - RP) / 2 * np.cos(th)
i90 = 6
harmonic_mean = 2 * RP * RAP / (RP + RAP)
assert abs(R[i90] / harmonic_mean - 1) < 4 * s0

# Resistance laws tested on the lattice data
fourier = np.fft.rfft(np.concatenate([R, R[-2:0:-1]])).real
ratio21 = fourier[2] / fourier[1]
assert abs(ratio21 + q) < 5e-3
fine = np.linspace(0, np.pi, 18001)
R_fine = 1 / (G0 * area * np.polyval(np.polyfit(np.cos(th), G, 4), np.cos(fine)))
cos_read = ((RP + RAP) - 2 * R_fine) / (RAP - RP)
gap = (cos_read - np.cos(fine)) / 2
i_gap = np.argmax(gap)
read = np.arccos(np.clip(cos_read, -1, 1))
max_angle_error = np.max(fine - read)
assert abs(gap[i_gap] - q) < 5e-3
assert abs(np.cos(fine[i_gap]) + q) < 2e-2       # flat maximum, position less sharp
assert abs(max_angle_error - 2 * np.arcsin(q)) < 1e-2
read_law = 2 * np.arctan(np.sqrt(RP / RAP) * np.tan(fine[1:-1] / 2))
assert np.max(abs(read[1:-1] - read_law)) < 1e-2
read90 = np.degrees(read[9000])

# Weak magnets: the straight line for R is nearly right
gw = [lattice_G(0, t, WEAK, WEAK) for t in (0, np.pi / 2, np.pi)]
rw = 1 / np.array(gw)
m_weak = rw[2] / rw[0] - 1
gap_weak = ((rw[0] + rw[2]) / 2 - rw[1]) / (rw[2] - rw[0])
assert abs(gap_weak - m_weak / (2 + m_weak) / 2) < 1e-2

# Neglected effects: temperature, bias, series resistance, thickness
kT = sc.k * TEMP / sc.e
energies = np.linspace(-12 * kT, 12 * kT, 481)
weight = 1 / np.cosh(energies / (2 * kT))**2
weight /= weight.sum()
hot = [np.sum(weight * [trace_G(E, t) for E in energies]) for t in (0, np.pi)]
cold = [trace_G(0, t) for t in (0, np.pi)]
xg, wg = np.polynomial.legendre.leggauss(4)
sloped = lambda x: PHI - BIAS * x / D
G_bias = [sum(w / 2 * lattice_G(-BIAS * (1 + x) / 2, t, DEPTH, DEPTH + BIAS, sloped)
              for x, w in zip(xg, wg)) for t in (0, np.pi / 2, np.pi)]
bias_dev = G_bias[1] / ((G_bias[0] + G_bias[2]) / 2) - 1
assert abs(bias_dev) < 1e-2
Gm = 1 / (R + R_SERIES)
series_dev = Gm[i90] / ((Gm[0] + Gm[-1]) / 2) - 1
thick = [trace_G(0, t, d=D + 0.1) for t in (0, np.pi)]

print(f"barrier: height {PHI} eV, thickness {D} nm, mass ratio {MU}")
print(f"band depths: majority {DEPTH[0]} eV, minority {DEPTH[1]} eV")
print(f"k_up {k_up:.3f}, k_down {k_dn:.3f}, kappa {kappa0:.3f}, eta {eta0:.3f} 1/nm")
print(f"small parameter s = 1/cosh^2(kappa d): {s0:.2e}")
print(f"normal incidence: P {P:.4f}, P^2 {P**2:.4f}, lattice p {p_normal:.4f}")
print(f"lattice vs matching matrix, worst relative gap: {worst_match:.1e}")
print(f"trace formula error / (s * mean), worst (bound 4): {worst_trace:.3f}")
print(f"lattice shift, 200 to 400 cells: {mesh_shift:.1e}")
print(f"transverse quadrature shift, 20 to 60 nodes: {quad_shift:.1e}")
print(f"curvature of G in cos(theta), 1.2 nm: {curv_thin:.2e}, 1.5 nm: {curv_thick:.2e}")
print(f"their ratio {decay_seen:.4f}, exp(-2 kappa 0.3 nm) {decay_law:.4f}")
print(f"junction diameter {DIAMETER:.0f} nm, area {area:.0f} nm^2")
print(f"RA product, parallel: {RP * area * 1e-6:.2f} ohm um^2")
print(f"R_P {RP:.1f} ohm, R_AP {RAP:.1f} ohm")
print(f"magnetoresistance m {100 * m:.1f} %, p {p:.4f}, q {q:.4f}")
print("angle deg | G uS | R ohm | R if linear in cos, ohm")
for i in range(0, 13, 2):
    print(f"{deg[i]:4d} | {1e6 / R[i]:.2f} | {R[i]:.1f} | {line_R[i]:.1f}")
print(f"harmonic mean of R_P and R_AP: {harmonic_mean:.1f} ohm")
print(f"linear guess too high at 90 deg by {100 * (line_R[i90] / R[i90] - 1):.1f} %")
print(f"largest deviation of G from its line: {100 * nonlin_G:.3f} % of mean G")
print(f"largest deviation of R from its line: {100 * gap[i_gap]:.2f} % of R_AP-R_P")
print(f"  reached at {np.degrees(fine[i_gap]):.1f} deg; "
      f"arccos(-q) = {np.degrees(np.arccos(-q)):.1f} deg")
print(f"second/first harmonic of R: {ratio21:.4f}")
print(f"true 90 deg read with linear R law as {read90:.1f} deg")
print(f"largest angle error {np.degrees(max_angle_error):.2f} deg; "
      f"2 arcsin(q) = {np.degrees(2 * np.arcsin(q)):.2f} deg")
print(f"weak magnets (minority depth {WEAK[1]} eV): m {100 * m_weak:.2f} %")
print(f"  deviation of R at 90 deg: {100 * gap_weak:.2f} % of R_AP-R_P")
print(f"  same measure, strong magnets: {100 * gap[9000]:.2f} % of R_AP-R_P")
print(f"thermal smearing {TEMP:.0f} K: m {100 * (hot[0] / hot[1] - 1):.1f} %, "
      f"at 0 K {100 * (cold[0] / cold[1] - 1):.1f} %")
print(f"  parallel conductance ratio 300 K / 0 K: {hot[0] / cold[0]:.4f}")
print(f"bias {1e3 * BIAS:.0f} mV: m {100 * (G_bias[0] / G_bias[2] - 1):.1f} %, "
      f"field {BIAS / D * 10:.2f} MV/cm")
print(f"  G(90 deg) off the mean of P and AP by {100 * bias_dev:.3f} %")
print(f"series resistance {R_SERIES:.0f} ohm: measured m "
      f"{100 * (Gm[0] / Gm[-1] - 1):.1f} %")
print(f"  measured G(90 deg) off the mean by {100 * series_dev:.3f} %")
print(f"barrier 0.1 nm thicker: R_P times {cold[0] / thick[0]:.3f}, "
      f"m {100 * (thick[0] / thick[1] - 1):.1f} %")
print("verified")
```

It prints:

```
barrier: height 1.0 eV, thickness 1.2 nm, mass ratio 0.4
band depths: majority 2.0 eV, minority 0.1 eV
k_up 7.245, k_down 1.620, kappa 3.240, eta 8.100 1/nm
small parameter s = 1/cosh^2(kappa d): 1.68e-03
normal incidence: P 0.4419, P^2 0.1953, lattice p 0.1951
lattice vs matching matrix, worst relative gap: 1.8e-05
trace formula error / (s * mean), worst (bound 4): 0.638
lattice shift, 200 to 400 cells: 4.0e-05
transverse quadrature shift, 20 to 60 nodes: 4.8e-12
curvature of G in cos(theta), 1.2 nm: 4.71e-05, 1.5 nm: 6.74e-06
their ratio 0.1431, exp(-2 kappa 0.3 nm) 0.1431
junction diameter 100 nm, area 7854 nm^2
RA product, parallel: 66.04 ohm um^2
R_P 8409.1 ohm, R_AP 26900.4 ohm
magnetoresistance m 219.9 %, p 0.5237, q 0.2828
angle deg | G uS | R ohm | R if linear in cos, ohm
   0 | 118.92 | 8409.1 | 8409.1
  30 | 113.44 | 8815.0 | 9647.8
  60 | 98.48 | 10154.0 | 13031.9
  90 | 78.05 | 12812.8 | 17654.7
 120 | 57.61 | 17357.8 | 22277.5
 150 | 42.65 | 23446.5 | 25661.7
 180 | 37.17 | 26900.4 | 26900.4
harmonic mean of R_P and R_AP: 12812.9 ohm
linear guess too high at 90 deg by 37.8 %
largest deviation of G from its line: 0.001 % of mean G
largest deviation of R from its line: 28.28 % of R_AP-R_P
  reached at 106.4 deg; arccos(-q) = 106.4 deg
second/first harmonic of R: -0.2828
true 90 deg read with linear R law as 58.4 deg
largest angle error 32.85 deg; 2 arcsin(q) = 32.85 deg
weak magnets (minority depth 0.5 eV): m 12.02 %
  deviation of R at 90 deg: 2.83 % of R_AP-R_P
  same measure, strong magnets: 26.19 % of R_AP-R_P
thermal smearing 300 K: m 195.2 %, at 0 K 220.2 %
  parallel conductance ratio 300 K / 0 K: 1.0291
bias 50 mV: m 216.6 %, field 0.42 MV/cm
  G(90 deg) off the mean of P and AP by 0.001 %
series resistance 100 ohm: measured m 217.3 %
  measured G(90 deg) off the mean by 0.212 %
barrier 0.1 nm thicker: R_P times 2.065, m 204.0 %
verified
```
